# Why donors in thin silicon nanowires in vacuum bind so strongly: test program

```python
"""
Ionization energy of a donor on the axis of a silicon nanowire in vacuum.

Result under test: I = I_bulk + (confinement gain) + (dielectric gain), where
I = E_free - E_bound is measured from the lowest subband edge of the same wire.
The dielectric gain comes from surface polarization and is the larger gain.

Symbols (atomic units inside the program):
  EPS_IN, eps_out  permittivity of the wire and of its surroundings
  MASS             isotropic effective mass;  R  wire radius
  t = rho/R, zeta = z/R   scaled cylindrical coordinates
  image            potential of the surface charge induced by the donor
  sigma            energy of the electron in its own induced surface charge
  strength         factor on all polarization terms (0: confinement only)
"""
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh, spsolve
from scipy.special import (i0e, i1e, k0e, k1e, ive, kve, ellipkm1, jn_zeros)

BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE_MEV = const.physical_constants["Hartree energy in eV"][0] * 1e3
EPS_IN, MASS = 11.7, 0.30
A_DONOR = EPS_IN / MASS
RYDBERG = MASS / (2 * EPS_IN**2)


def gauss_panels(edges, order):
    """Gauss-Legendre nodes and weights on consecutive panels."""
    edges = np.asarray(edges, float)
    x, w = np.polynomial.legendre.leggauss(order)
    half = np.diff(edges)[:, None] / 2
    return (edges[:-1, None] + half * (1 + x)).ravel(), (half * w).ravel()


K_NODES, K_WEIGHTS = gauss_panels(
    np.concatenate([[0], 0.5 * 2.0**np.arange(-20, 0),
                    np.arange(0.5, 40.5, 0.5)]), 40)


def image_potential(t, zeta, eps_out, t_donor=0.0):
    """Angle-averaged image potential of a unit charge, in units of 1/R."""
    x = K_NODES
    t = np.atleast_1d(t)
    coef = ((EPS_IN - eps_out) * k0e(x) * k1e(x)
            / (EPS_IN * i1e(x) * k0e(x) + eps_out * i0e(x) * k1e(x)))
    radial = (i0e(np.outer(t, x)) * i0e(t_donor * x)
              * np.exp(-x * (2 - t[:, None] - t_donor)))
    return (2 / (np.pi * EPS_IN) * (radial * (coef * K_WEIGHTS))
            @ np.cos(np.outer(x, np.atleast_1d(zeta))))


def self_energy_sum(t, eps_out, m_max=100):
    """Electron self-energy in units of 1/R: sum over angular orders."""
    t = np.atleast_1d(np.asarray(t, float))
    total = np.zeros(len(t))
    for m in range(m_max + 1):
        if m == 0:
            edges = np.concatenate([[0], 2.0**np.arange(-24, 10)])
        else:
            edges = np.concatenate(
                [[0], 0.3 * m * 2.0**np.arange(0, 12 - int(np.log2(m)))])
        x, w = gauss_panels(edges, 16)
        bes_i, bes_k = ive(m, x), kve(m, x)
        slope_i = ive(m + 1, x) + m / x * bes_i
        slope_k = kve(abs(m - 1), x) + m / x * bes_k
        coef = ((EPS_IN - eps_out) * (bes_i * bes_k) * (bes_i * slope_k)
                / (EPS_IN * slope_i * bes_k + eps_out * bes_i * slope_k))
        ratio = (ive(m, np.outer(t, x)) / bes_i
                 * np.exp(-np.outer(1 - t, x)))
        total += (1 if m == 0 else 2) * (ratio**2 @ (w * coef))
    return total / (np.pi * EPS_IN)


@lru_cache(maxsize=None)
def self_energy_spline(eps_out):
    """Spline in t^2 of (1-t^2)*sigma, closed by the planar limit at t=1."""
    t = np.array([0, .2, .35, .5, .6, .7, .78, .85, .9, .94, .97])
    wall = (EPS_IN - eps_out) / (EPS_IN + eps_out) / (2 * EPS_IN)
    values = (1 - t**2) * self_energy_sum(t, eps_out)
    return CubicSpline(np.append(t**2, 1.0), np.append(values, wall))


def self_energy(t, eps_out):
    return self_energy_spline(eps_out)(t**2) / (1 - t**2)


def orthonormal(values, slopes, weights, mass):
    """Orthonormal functions (root weights included) and kinetic matrix."""
    root = np.sqrt(weights)[:, None]
    f, d = values * root, slopes * root
    norm = np.sqrt((f**2).sum(0))
    f, d = f / norm, d / norm
    s, u = np.linalg.eigh(f.T @ f)
    keep = s > 1e-9
    u = u[:, keep] / np.sqrt(s[keep])
    return f @ u, (d @ u).T @ (d @ u) / (2 * mass)


class Wire:
    """Electron and axial donor in a hard-wall wire, product Gaussian basis."""

    def __init__(self, radius_nm, eps_out, m_perp=MASS, m_z=MASS):
        self.R = R = radius_nm / BOHR_NM
        self.t, wt = gauss_panels(
            np.concatenate([[0], 2.0**np.arange(-10, 1)]), 10)
        zs, wz = gauss_panels(
            np.concatenate([[0], 2.0**np.arange(-11, 1)]), 12)
        length = 20 * A_DONOR
        self.rho, self.z = R * self.t, length * zs
        exps = 0.03 * 3.0**np.arange(9) / A_DONOR**2
        t, rho, z = self.t[:, None], self.rho[:, None], self.z[:, None]
        gauss = np.exp(-exps * rho**2)
        g = np.hstack([t**0, t**2, t**4, gauss])
        dg = np.hstack([0 * t, 2 * t / R, 4 * t**3 / R,
                        -2 * exps * rho * gauss])
        self.P, self.Tr = orthonormal(
            (1 - t**2) * g, (1 - t**2) * dg - 2 * t / R * g,
            self.rho * wt * R, m_perp)
        gz = np.exp(-exps * z**2)
        self.Q, self.Tz = orthonormal(gz, -2 * exps * z * gz,
                                      wz * length, m_z)
        self.r = np.sqrt(rho**2 + self.z[None, :]**2)
        self.eps_out = eps_out
        self.image = image_potential(self.t, self.z / R, eps_out) / R
        self.sigma = self_energy(self.t, eps_out) / R

    def solve(self, strength=1.0, extra=0.0):
        P, Q = self.P, self.Q
        na, nb = P.shape[1], Q.shape[1]
        e_free, c_free = np.linalg.eigh(
            self.Tr + P.T @ (strength * self.sigma[:, None] * P))
        free = (P @ c_free[:, 0])**2
        V = (-1 / (EPS_IN * self.r) + extra
             + strength * (self.sigma[:, None] - self.image))
        PP = (P[:, :, None] * P[:, None, :]).reshape(len(P), -1)
        QQ = (Q[:, :, None] * Q[:, None, :]).reshape(len(Q), -1)
        vm = (PP.T @ V @ QQ).reshape(na, na, nb, nb)
        vm = vm.transpose(0, 2, 1, 3).reshape(na * nb, na * nb)
        H = (np.kron(self.Tr, np.eye(nb)) + np.kron(np.eye(na), self.Tz)
             + vm)
        e, c = eigh((H + H.T) / 2, subset_by_index=[0, 0])
        dens = (P @ c[:, 0].reshape(na, nb) @ Q.T)**2
        return dict(ion=e_free[0] - e[0], free=e_free[0], bound=e[0],
                    free_density=free,
                    sig_free=free @ self.sigma,
                    sig_bound=dens.sum(1) @ self.sigma,
                    img_bound=(dens * self.image).sum())

    def single_subband(self, free_density, t_donor):
        """Lower bound on I: electron kept in the lowest radial subband."""
        rho0 = t_donor * self.R
        rho, z = self.rho[:, None], self.z[None, :]
        far = (rho + rho0)**2 + z**2
        ring = (2 / np.pi * ellipkm1(((rho - rho0)**2 + z**2) / far)
                / np.sqrt(far))
        img = image_potential(self.t, self.z / self.R, self.eps_out,
                              t_donor) / self.R
        v = -free_density @ (ring / EPS_IN + img)
        return -np.linalg.eigvalsh(self.Tz + self.Q.T @ (v[:, None]
                                                         * self.Q))[0]


def poisson_image(eps_out):
    """Image potential for R=1 by a finite-volume solution of Poisson."""
    def stretched(step, growth, end):
        x = [0.0]
        while x[-1] < end:
            x.append(x[-1] + step)
            step *= growth
        return np.array(x)
    rho = np.concatenate([np.linspace(0, 1, 41),
                          1 + stretched(0.025, 1.08, 80)[1:]])
    z = stretched(0.04, 1.05, 80)

    def stiffness(c):
        d = np.zeros(len(c) + 1)
        d[:-1] += c
        d[1:] += c
        return diags([-c, d, -c], [-1, 0, 1])
    mid = (rho[1:] + rho[:-1]) / 2
    eps = np.where(mid < 1, EPS_IN, eps_out)
    k_rho = stiffness(eps * mid / np.diff(rho))
    w_rho = np.zeros(len(rho))
    w_rho[:-1] += eps * (mid**2 - rho[:-1]**2) / 2
    w_rho[1:] += eps * (rho[1:]**2 - mid**2) / 2
    w_z = np.zeros(len(z))
    w_z[:-1] += np.diff(z) / 2
    w_z[1:] += np.diff(z) / 2
    A = (kron(k_rho, diags(w_z)) + kron(diags(w_rho),
                                        stiffness(1 / np.diff(z)))).tocsr()
    source = np.zeros((len(rho), len(z)))
    source[40] = (EPS_IN - eps_out) / EPS_IN / (1 + z**2)**1.5 * w_z
    edge = np.zeros(source.shape, bool)
    edge[-1, :] = edge[:, -1] = True
    dist = np.sqrt(rho[:, None]**2 + z[None, :]**2)
    phi = np.zeros(source.shape)
    phi[edge] = (1 / eps_out - 1 / EPS_IN) / dist[edge]
    rhs = source.ravel() - A @ phi.ravel()
    inner = np.flatnonzero(~edge.ravel())
    flat = phi.ravel()
    flat[inner] = spsolve(A[inner][:, inner].tocsc(), rhs[inner])
    return rho, z, flat.reshape(source.shape)


def grid_ionization(radius_nm, eps_out, n=60, n_z=300):
    """Ionization energy from a finite-difference Hamiltonian."""
    R = radius_nm / BOHR_NM
    h = R / n
    rho, z = (np.arange(n) + 0.5) * h, (np.arange(n_z) + 0.5) * h
    face = np.arange(1, n + 1) * h
    unit = 1 / (2 * MASS * h**2)
    diag_r = np.full(n, 2 * unit)
    diag_r[-1] += unit * face[-1] / rho[-1]
    off_r = -unit * face[:-1] / np.sqrt(rho[:-1] * rho[1:])
    sig = self_energy(rho / R, eps_out) / R
    h_r = diags([off_r, diag_r + sig, off_r], [-1, 0, 1])
    diag_z = np.full(n_z, 2 * unit)
    diag_z[0] = unit
    off_z = np.full(n_z - 1, -unit)
    h_z = diags([off_z, diag_z, off_z], [-1, 0, 1])
    v = (-1 / (EPS_IN * np.sqrt(rho[:, None]**2 + z[None, :]**2))
         - image_potential(rho / R, z / R, eps_out) / R)
    H = (kron(h_r, identity(n_z)) + kron(identity(n), h_z)
         + diags(v.ravel())).tocsc()
    bound = eigsh(H, k=1, sigma=-0.015, which="LM",
                  return_eigenvectors=False)[0]
    return np.linalg.eigvalsh(h_r.toarray())[0] - bound


# ---- electrostatics -------------------------------------------------------
rho_g, z_g, phi_g = poisson_image(1.0)
for i_rho in (0, 20):
    for z_target in (0.0, 1.0, 3.0, 10.0):
        j = int(np.argmin(abs(z_g - z_target)))
        formula = image_potential(rho_g[i_rho], z_g[j], 1.0)[0, 0]
        assert abs(phi_g[i_rho, j] / formula - 1) < 0.02

z_list = np.array([0.3, 1.0, 3.0, 10.0, 20.0, 60.0])
z_phi = 1 / EPS_IN + z_list * image_potential(0.0, z_list, 1.0)[0]
assert abs(z_phi[-1] - 1) < 0.05
assert abs(z_phi[-1] - 1) < abs(z_phi[-2] - 1)
assert z_phi[-1] > 1 and z_phi[-2] > 1

t_wall = np.array([0.95, 0.97])
near = (1 - t_wall**2) * self_energy_sum(t_wall, 1.0)
u = 1 - t_wall**2
extrapolated = near[1] - u[1] * (near[0] - near[1]) / (u[0] - u[1])
planar = (EPS_IN - 1) / (EPS_IN + 1) / (2 * EPS_IN)
assert abs(extrapolated / planar - 1) < 0.08
t_check = np.array([0.28, 0.65, 0.92])
assert np.allclose(self_energy(t_check, 1.0),
                   self_energy_sum(t_check, 1.0), rtol=5e-3)

# ---- solver against the bulk limit and against a grid ---------------------
wide_nm = 20 * A_DONOR * BOHR_NM
wide = Wire(wide_nm, 1.0)
bulk_numeric = -wide.solve(0.0)["bound"]
assert abs(bulk_numeric / RYDBERG - 1) < 3e-3

R_NM = 5.0
wire = Wire(R_NM, 1.0)
conf, full = wire.solve(0.0), wire.solve(1.0)
edge_formula = jn_zeros(0, 1)[0]**2 / (2 * MASS * wire.R**2)
assert abs(conf["free"] / edge_formula - 1) < 1e-4
grid_full = grid_ionization(R_NM, 1.0)
assert abs(grid_full / full["ion"] - 1) < 0.01
grid_conf = grid_ionization(R_NM, EPS_IN)
assert abs(grid_conf / conf["ion"] - 1) < 0.015

# ---- separation of the dielectric gain ------------------------------------
gain_conf = conf["ion"] - RYDBERG
gain_diel = full["ion"] - conf["ion"]
lam, w_lam = gauss_panels([0, 1], 6)
path = [wire.solve(s) for s in lam]
part_image = sum(w * p["img_bound"] for w, p in zip(w_lam, path))
part_self = sum(w * (p["sig_free"] - p["sig_bound"])
                for w, p in zip(w_lam, path))
assert abs((part_image + part_self) / gain_diel - 1) < 5e-3
image_0 = image_potential(0.0, 0.0, 1.0)[0, 0] / wire.R
sigma_0 = self_energy_sum(0.0, 1.0)[0] / wire.R
assert abs(2 * sigma_0 / image_0 - 1) < 1e-3
cost_apart = sigma_0 + full["sig_free"]
cost_neutral = sigma_0 + full["sig_bound"] - full["img_bound"]
assert abs(cost_neutral) < 0.25 * cost_apart

# ---- dependence on radius -------------------------------------------------
table = []
for radius in (1.5, 3.0, 5.0, 12.0, 24.0):
    w_r = wire if radius == R_NM else Wire(radius, 1.0)
    i_conf, i_full = w_r.solve(0.0)["ion"], w_r.solve(1.0)["ion"]
    table.append((radius, i_conf - RYDBERG, i_full - i_conf, i_full))
assert all(row[2] > row[1] > 0 for row in table)
ratio_conf = table[3][1] / table[4][1]
ratio_diel = table[3][2] / table[4][2]
assert 3.3 < ratio_conf < 4.7
assert 1.7 < ratio_diel < 2.3
image_24 = image_0 * R_NM / 24.0
assert abs(table[4][2] / image_24 - 1) < 0.15

# ---- other surroundings: the sign must follow the permittivity step -------
oxide = Wire(R_NM, 3.9).solve()["ion"]
high_k = Wire(R_NM, 25.0).solve()["ion"]
assert high_k < conf["ion"] < oxide < full["ion"]

# ---- sizes of neglected effects -------------------------------------------
M_T, M_L = 0.19, 0.92
m_mean = 2 / (1 / M_T + 1 / M_L)
bulk_aniso = -Wire(wide_nm, 1.0, M_T, M_L).solve(0.0)["bound"]
along = Wire(R_NM, 1.0, M_T, M_L).solve()["ion"]
across = Wire(R_NM, 1.0, m_mean, M_T).solve()["ion"]

CORE_NM, BULK_LEVEL_MEV = 0.2, 45.0


def core_well(w, depth):
    return -depth * np.exp(-(w.r * BOHR_NM / CORE_NM)**2)


depth = brentq(lambda d: -wide.solve(0.0, core_well(wide, d))["bound"]
               * HARTREE_MEV - BULK_LEVEL_MEV, 0.0, 0.35, xtol=1e-6)
with_core = wire.solve(1.0, core_well(wire, depth))["ion"]

BARRIER_EV = 4.0
decay = np.sqrt(2 * BARRIER_EV * 1e3 / HARTREE_MEV)
soft_nm = BOHR_NM / (MASS * decay)
soft_conf = Wire(R_NM + soft_nm, 1.0).solve(0.0)["ion"]

on_axis = wire.single_subband(full["free_density"], 0.0)
off_axis = wire.single_subband(full["free_density"], 0.5)
assert on_axis < full["ion"]

TEMPERATURE, DOPING_CM3 = 300.0, 1e18
kT_mev = const.k * TEMPERATURE / const.e * 1e3
kT = kT_mev / HARTREE_MEV
line_density = DOPING_CM3 * 1e-21 * np.pi * R_NM**2
weight = sum((1 if m == 0 else 2) * np.exp(
    -(jn_zeros(m, 8)**2 / (2 * MASS * wire.R**2) - edge_formula) / kT).sum()
    for m in range(16))
band_states = np.sqrt(MASS * kT / (2 * np.pi)) / BOHR_NM * weight


def ionized_fraction(energy):
    k_eq = band_states * np.exp(-energy / kT)
    n = 2 * k_eq * line_density / (
        k_eq + np.sqrt(k_eq**2 + 4 * k_eq * line_density))
    return n / line_density


def show(label, energy):
    print(f"{label}: {energy * HARTREE_MEV:.1f} meV")


print(f"inputs: eps_in {EPS_IN}, eps_out 1, mass {MASS} m_e, R {R_NM} nm")
print(f"bulk donor radius: {A_DONOR * BOHR_NM:.2f} nm")
show("bulk ionization energy", RYDBERG)
show("subband edge rise, confinement only", conf["free"])
show("donor level in the wall only, from bulk band edge", conf["bound"])
show("ionization energy, confinement only", conf["ion"])
show("ionization energy, wire in vacuum", full["ion"])
print(f"same in eV: {full['ion'] * HARTREE_MEV / 1e3:.3f} eV")
print(f"ratio to bulk: {full['ion'] / RYDBERG:.2f}")
show("confinement gain", gain_conf)
show("dielectric gain", gain_diel)
show("  of which donor-image attraction", part_image)
show("  of which self-energy difference", part_self)
show("image potential energy at the donor", image_0)
show("donor self-charging energy", sigma_0)
show("free-electron self-charging energy", full["sig_free"])
show("bound-electron self-charging energy", full["sig_bound"])
show("bound-electron attraction to donor image", full["img_bound"])
show("polarization cost, charges apart", cost_apart)
show("polarization cost, neutral donor", cost_neutral)
show("finite-difference check, wire in vacuum", grid_full)
show("finite-difference check, confinement only", grid_conf)
print("effective permittivity 1/(z*phi) on the axis:")
for zz, zp in zip(z_list, z_phi):
    print(f"  z = {zz:.1f} R: {1 / zp:.3f}")
print("R (nm), confinement gain, dielectric gain, total I (meV):")
for row in table:
    print(f"  {row[0]:.1f}  " + "  ".join(
        f"{v * HARTREE_MEV:.1f}" for v in row[1:]))
print(f"gain ratio 12 nm / 24 nm, confinement: {ratio_conf:.2f}")
print(f"gain ratio 12 nm / 24 nm, dielectric: {ratio_diel:.2f}")
show("I with thick oxide around, eps_out 3.9", oxide)
show("I with high-k around, eps_out 25", high_k)
print(f"valley masses: {M_T} and {M_L}, circular mean {m_mean:.3f} m_e")
show("bulk I with anisotropic mass", bulk_aniso)
show("wire I, valley along the axis (from its own subband edge)", along)
show("wire I, valley across the axis (circular mean)", across)
print(f"core well: range {CORE_NM} nm, bulk level {BULK_LEVEL_MEV} meV")
show("wire I with core well", with_core)
print(f"soft wall: barrier {BARRIER_EV} eV, shift {soft_nm:.2f} nm")
show("confinement-only I with soft wall", soft_conf)
show("single-subband lower bound, donor on axis", on_axis)
show("single-subband lower bound, donor at R/2", off_axis)
print(f"T {TEMPERATURE:.0f} K, kT {kT_mev:.2f} meV, "
      f"doping {DOPING_CM3:.0e} cm^-3")
print(f"mean donor spacing along wire: {1 / line_density:.1f} nm")
print(f"ionized fraction, vacuum: {ionized_fraction(full['ion']):.3f}")
print("ionized fraction, confinement only: "
      f"{ionized_fraction(conf['ion']):.3f}")
print("all assertions hold")
```

It prints:

```
inputs: eps_in 11.7, eps_out 1, mass 0.3 m_e, R 5.0 nm
bulk donor radius: 2.06 nm
bulk ionization energy: 29.8 meV
subband edge rise, confinement only: 29.4 meV
donor level in the wall only, from bulk band edge: -23.5 meV
ionization energy, confinement only: 52.9 meV
ionization energy, wire in vacuum: 188.2 meV
same in eV: 0.188 eV
ratio to bulk: 6.31
confinement gain: 23.0 meV
dielectric gain: 135.4 meV
  of which donor-image attraction: 133.5 meV
  of which self-energy difference: 1.8 meV
image potential energy at the donor: 133.9 meV
donor self-charging energy: 67.0 meV
free-electron self-charging energy: 72.0 meV
bound-electron self-charging energy: 70.3 meV
bound-electron attraction to donor image: 133.6 meV
polarization cost, charges apart: 138.9 meV
polarization cost, neutral donor: 3.6 meV
finite-difference check, wire in vacuum: 188.3 meV
finite-difference check, confinement only: 52.9 meV
effective permittivity 1/(z*phi) on the axis:
  z = 0.3 R: 4.465
  z = 1.0 R: 1.933
  z = 3.0 R: 0.985
  z = 10.0 R: 0.800
  z = 20.0 R: 0.885
  z = 60.0 R: 0.980
R (nm), confinement gain, dielectric gain, total I (meV):
  1.5  90.2  438.4  558.4
  3.0  44.3  223.0  297.1
  5.0  23.0  135.4  188.2
  12.0  5.1  57.4  92.3
  24.0  1.3  28.8  59.9
gain ratio 12 nm / 24 nm, confinement: 3.98
gain ratio 12 nm / 24 nm, dielectric: 2.00
I with thick oxide around, eps_out 3.9: 87.4 meV
I with high-k around, eps_out 25: 41.4 meV
valley masses: 0.19 and 0.92, circular mean 0.315 m_e
bulk I with anisotropic mass: 29.6 meV
wire I, valley along the axis (from its own subband edge): 198.5 meV
wire I, valley across the axis (circular mean): 182.0 meV
core well: range 0.2 nm, bulk level 45.0 meV
wire I with core well: 208.8 meV
soft wall: barrier 4.0 eV, shift 0.33 nm
confinement-only I with soft wall: 50.8 meV
single-subband lower bound, donor on axis: 181.7 meV
single-subband lower bound, donor at R/2: 168.2 meV
T 300 K, kT 25.85 meV, doping 1e+18 cm^-3
mean donor spacing along wire: 12.7 nm
ionized fraction, vacuum: 0.039
ionized fraction, confinement only: 0.414
all assertions hold
```
